# The running electron mass in QED at leading-logarithmic order, part 1

(Sections cited here and not found follow in the second part.)

The inverse electron propagator consists of a kinetic term and a mass term, and whoever uses it at a Euclidean momentum $p$ far above the electron mass must decide which number to insert for the mass, defined as the ratio of their coefficients. The measured mass $M$ is the position of the pole of the propagator, a property of momenta of order $M$. At momentum $p$ the radiative corrections multiply it by a factor whose leading logarithms form a series in $\alpha L$ with $L=\ln(p/M)$, besides terms with fewer logarithms, the first of them a gauge-dependent constant times $\alpha/\pi$. For the leading logarithms there are three courses open: keep the first term of the series, exponentiate that term with $\alpha$ held fixed, or sum the series with $\alpha$ itself changing with scale. The theorem below gives the sum in closed form. It also gives the second-order term, $\tfrac58(\alpha L/\pi)^2$, which for small $\alpha L/\pi$ is the amount by which the first course misses the sum of the leading logarithms, and so decides whether the summation is needed for a given accuracy. The constants of order $\alpha/\pi$ and the terms of order $\alpha^2L$ are separate corrections that none of the three courses supplies.

## Setting and conventions

Atomic units are unnatural for this problem. Units are $\hbar=c=1$ with $\alpha=e^2/4\pi$, and masses are in MeV; a mass divided by the electron mass $M_e$ is its value in atomic units. Spacetime is Euclidean with dimension $d=4-2\varepsilon$, fields are weighted with $e^{-S}$, and a particle of mass $M$ is a pole at $p^2=-M^2$. The matrices $\gamma_\mu$ are hermitian, with $\{\gamma_\mu,\gamma_\nu\}=2\delta_{\mu\nu}$, $\delta_{\mu\mu}=d$ and $\operatorname{tr}1=4$. The action in bare quantities is

$$S=\int d^dx\,\Big[\tfrac14F_{0\mu\nu}^2+\tfrac{1}{2\xi_0}(\partial\cdot A_0)^2+\bar\psi_0(\gamma\cdot\partial+ie_0\gamma\cdot A_0+m_0)\psi_0\Big].$$

For plane waves $e^{ipx}$ the quadratic forms are $i\gamma\cdot p+m$ and $k^2\delta_{\mu\nu}-k_\mu k_\nu+k_\mu k_\nu/\xi$, and their inverses are the propagators

$$S(p)=\frac{1}{i\gamma\cdot p+m}=\frac{-i\gamma\cdot p+m}{p^2+m^2},\qquad D_{\mu\nu}(k)=\frac{\delta_{\mu\nu}}{k^2}-(1-\xi)\frac{k_\mu k_\nu}{k^4}.$$

The value $\xi=1$ is the Feynman gauge and $\xi=0$ the Landau gauge. The symbol $\int_k$ stands for $\int d^dk/(2\pi)^d$.

The signs of the one-loop functions follow from the fermion propagator in a given field $A$. With $V=ie\gamma\cdot A$ it is $(S^{-1}+V)^{-1}=S-SVS+SVSVS-SVSVSVS+\dots$ Averaging the third term over $A$ with $\langle AA\rangle=D$ gives $(ie)^2S\gamma S\gamma S\,D=-S\Sigma S$, so that the full inverse propagator is $S^{-1}+\Sigma$ with

$$\Sigma(p)=e^2\int_k\gamma_\mu S(p+k)\gamma_\nu D_{\mu\nu}(k)\equiv a\,i\gamma\cdot p+b\,m.\tag{1}$$

In the fourth term, contracting the two outer fields leaves $-S\,ieA_\mu\,[(ie)^2\gamma S\gamma_\mu S\gamma D]\,S$, which has the form of the second term with $\gamma_\mu$ replaced by

$$\Lambda_\mu(p',p)=-e^2\int_k\gamma_\alpha S(p'+k)\gamma_\mu S(p+k)\gamma_\beta D_{\alpha\beta}(k).\tag{2}$$

Integrating out the fermion gives $\det(S^{-1}+V)$, which adds $-\operatorname{Tr}\ln(1+SV)$ to the action of $A$. Its quadratic term is $+\tfrac12\operatorname{Tr}(SVSV)=-\tfrac12e^2\operatorname{Tr}(S\gamma\cdot A\,S\gamma\cdot A)$. Written as $\tfrac12A_\mu\Pi_{\mu\nu}A_\nu$, it adds to the photon quadratic form the tensor

$$\Pi_{\mu\nu}(q)=-e^2\int_k\operatorname{tr}\big[\gamma_\mu S(k+q)\gamma_\nu S(k)\big].\tag{3}$$

In $d$ dimensions $A_0$ has mass dimension $(d-2)/2$ and $e_0A_0$ has dimension one, so $e_0$ has dimension $\varepsilon$. A dimensionless coupling needs an arbitrary scale $\mu$. Renormalized quantities are defined by

$$\psi_0=\sqrt{Z_2}\,\psi,\quad A_0=\sqrt{Z_3}\,A,\quad m_0=Z_mm,\quad \xi_0=Z_3\xi,\quad \alpha_0^{\rm bare}=\tilde\mu^{2\varepsilon}Z_\alpha\,\alpha,\quad Z_\alpha=\frac{Z_1^2}{Z_2^2Z_3},$$

with $\tilde\mu^2=\mu^2e^{\gamma_E}/4\pi$ and $\gamma_E$ the Euler constant. Substitution turns the action into one with kinetic term $Z_2$, mass term $Z_2Z_mm$, vertex $Z_1e\tilde\mu^\varepsilon$ and field term $Z_3F^2/4$. To first order in $\alpha$ the renormalized functions are therefore

$$i\gamma\cdot p\,(Z_2+a)+m\,(Z_2Z_m+b),\qquad Z_1\gamma_\mu+\Lambda_\mu,\qquad (q^2\delta_{\mu\nu}-q_\mu q_\nu)Z_3+\Pi_{\mu\nu},\tag{4}$$

with $e^2\to e^2\tilde\mu^{2\varepsilon}$ in (1) to (3). The $\overline{\rm MS}$ scheme requires each $Z-1$ to consist only of poles in $\varepsilon$, chosen so that (4) is finite at $\varepsilon\to0$.

## The theorem

**Assumptions.** (A1) The theory is QED with one Dirac flavour of unit charge, in the $\overline{\rm MS}$ scheme and a covariant gauge. (A2) It is renormalizable order by order: $Z_m$ and $Z_\alpha$ are power series in $\alpha$ whose coefficients are pure poles independent of $m$ and $\mu$, and the $\mu$-derivatives of $\alpha$ and $m$ at fixed bare parameters are finite at $\varepsilon\to0$. This is verified below at one loop and assumed beyond. That $Z_m$ and $Z_\alpha$ do not depend on $\xi$ is proved at one loop; beyond one loop it is part of the assumption, and the question does not arise in the Landau gauge, since $\xi=0$ holds at every $\mu$ if it holds at one. (A3) The coupling is small, $\alpha\ll1$, at every scale between $\mu_0$ and $\mu$.

**Theorem.** Let $L=\ln(\mu/\mu_0)$, $\alpha_0=\alpha(\mu_0)$, and define $\gamma_m$ and $\beta$ by $\mu\,dm/d\mu=-\gamma_mm$ and $\mu\,d\alpha/d\mu=\beta$. Then

(i) $\gamma_m=\dfrac{3\alpha}{2\pi}+O(\alpha^2)$, independently of $\xi$, and $\beta=\dfrac{2\alpha^2}{3\pi}+O(\alpha^3)$;

(ii) the solution of the lowest-order equations is
$$\frac{m(\mu)}{m(\mu_0)}=\left[\frac{\alpha(\mu)}{\alpha_0}\right]^{-9/4}=\left[1-\frac{2\alpha_0}{3\pi}L\right]^{9/4};\tag{5}$$

(iii) in the expansion of the exact $m(\mu)/m(\mu_0)$ in $\alpha_0$ and $L$, every term is $\alpha_0^{j}L^n$ with $j\ge n$, and the terms with $j=n$, the leading logarithms, sum to (5). The first omitted terms are of order $\alpha_0(\alpha_0L)^n$.

The proof needs the poles of $a$, $b$, $\Lambda_\mu$ and $\Pi_{\mu\nu}$, which Lemmas 2 to 4 supply with the tools of Lemma 1.

## Lemma 1: algebra and integrals

(a) $\gamma_\mu\gamma_\mu=d$ and $\gamma_\mu\gamma_\nu\gamma_\mu=-(d-2)\gamma_\nu$. (b) $\operatorname{tr}\gamma_\mu\gamma_\nu=4\delta_{\mu\nu}$, $\operatorname{tr}\gamma_\mu\gamma_\alpha\gamma_\nu\gamma_\beta=4(\delta_{\mu\alpha}\delta_{\nu\beta}-\delta_{\mu\nu}\delta_{\alpha\beta}+\delta_{\mu\beta}\delta_{\alpha\nu})$. (c) With $J(\Delta)=\int_\ell(\ell^2+\Delta)^{-2}$,

$$J=\frac{\Gamma(\varepsilon)\,\Delta^{-\varepsilon}}{(4\pi)^{d/2}},\qquad\Big(\frac2d-1\Big)\int_\ell\frac{\ell^2}{(\ell^2+\Delta)^2}=\Delta\,J,\qquad e^2\tilde\mu^{2\varepsilon}J=\frac{\alpha}{4\pi}\Big[\frac1\varepsilon+\ln\frac{\mu^2}{\Delta}+O(\varepsilon)\Big].$$

(d) If an integrand $f(k)$ is integrable at finite $k$ and its angular average at large $|k|=K$ contains the term $c/K^4$, then $e^2\int_kf$ has the pole $c\,\alpha/(4\pi\varepsilon)$, with $c$ taken at $d=4$. With a cutoff $\Lambda$ in four dimensions the same term gives $c\,(\alpha/2\pi)\ln\Lambda$.

*Proof.* (a) The anticommutator with $\nu=\mu$, summed, gives $2\gamma_\mu\gamma_\mu=2d$. Then $\gamma_\mu\gamma_\nu\gamma_\mu=\gamma_\mu(2\delta_{\mu\nu}-\gamma_\mu\gamma_\nu)=2\gamma_\nu-d\gamma_\nu$.

(b) Cyclicity gives $2\operatorname{tr}\gamma_\mu\gamma_\nu=\operatorname{tr}\{\gamma_\mu,\gamma_\nu\}=8\delta_{\mu\nu}$. In the trace $T$ of four matrices, moving $\gamma_\mu$ to the right through the other three produces $2\delta_{\mu\alpha}\operatorname{tr}\gamma_\nu\gamma_\beta-2\delta_{\mu\nu}\operatorname{tr}\gamma_\alpha\gamma_\beta+2\delta_{\mu\beta}\operatorname{tr}\gamma_\alpha\gamma_\nu-T$, where cyclicity identifies the last term, and solving for $T$ gives the formula. Traces of one or three matrices vanish: applying (a) inside the trace gives $d\operatorname{tr}\gamma_\nu=-(d-2)\operatorname{tr}\gamma_\nu$, and for three matrices the same contraction gives $2(d-3)\operatorname{tr}\gamma_\alpha\gamma_\nu\gamma_\beta=0$. The trace therefore vanishes for $d\ne3$, and by continuation in $d$ it is set to zero at $d=3$ as well.

(c) Use $X^{-n}=\Gamma(n)^{-1}\int_0^\infty ds\,s^{n-1}e^{-sX}$ and the Gaussian integral $\int_\ell e^{-s\ell^2}=(4\pi s)^{-d/2}$. The $s$ integral gives

$$\int_\ell\frac{1}{(\ell^2+\Delta)^n}=\frac{\Gamma(n-d/2)}{\Gamma(n)(4\pi)^{d/2}}\,\Delta^{d/2-n},$$

valid for $d<2n$ and defined elsewhere by analytic continuation in $d$. For $n=2$ this is $J$. For $n=1$ it is $\Gamma(\varepsilon-1)\Delta^{1-\varepsilon}/(4\pi)^{d/2}=\Delta J/(\varepsilon-1)$, because $\Gamma(\varepsilon)=(\varepsilon-1)\Gamma(\varepsilon-1)$. Since $\ell^2=(\ell^2+\Delta)-\Delta$, the second integral is $\Delta J\,[1/(\varepsilon-1)-1]=\Delta J\,(2-\varepsilon)/(\varepsilon-1)=-\Delta J\,d/(d-2)$, and multiplication by $(2-d)/d$ gives $\Delta J$. Finally $4\pi\alpha\,\mu^{2\varepsilon}e^{\gamma_E\varepsilon}(4\pi)^{-\varepsilon}\cdot\Gamma(\varepsilon)\Delta^{-\varepsilon}(4\pi)^{-2+\varepsilon}=(\alpha/4\pi)\,\Gamma(\varepsilon)e^{\gamma_E\varepsilon}(\mu^2/\Delta)^\varepsilon$, and $\Gamma(\varepsilon)=1/\varepsilon-\gamma_E+O(\varepsilon)$ makes $\Gamma(\varepsilon)e^{\gamma_E\varepsilon}=1/\varepsilon+O(\varepsilon)$. This cancellation is the reason for the constant in $\tilde\mu$.

(d) In polar form $\int_kf=\Omega_d(2\pi)^{-d}\int dK\,K^{d-1}\langle f\rangle$, with $\Omega_4/(2\pi)^4=2\pi^2/16\pi^4=1/8\pi^2$. The region $K<K_0$ is finite by hypothesis. Above $K_0$ a term $K^{-n}$ gives $K_0^{4-n-2\varepsilon}/(n-4+2\varepsilon)$, which has a pole only for $n=4$, namely $1/2\varepsilon$. The pole is $e^2c/(16\pi^2\varepsilon)=c\,\alpha/(4\pi\varepsilon)$; the $O(\varepsilon)$ parts of $c$ and $\Omega_d$ change only the finite part. At $\varepsilon=0$ the integral $\int^\Lambda dK/K$ gives $e^2c\ln\Lambda/8\pi^2$. $\square$

Two further tools are the rotational average $\langle k_\mu k_\nu\rangle=K^2\delta_{\mu\nu}/d$, fixed by its trace, and the identity $1/(XY)=\int_0^1dx\,[xX+(1-x)Y]^{-2}$, whose right side integrates to $(1/Y-1/X)/(X-Y)$.

## Lemma 2: the self-energy

In the Feynman gauge, with $\Delta=xm^2+x(1-x)p^2$,

$$a=e^2(d-2)\int_0^1dx\,(1-x)\,J(\Delta),\qquad b=e^2d\int_0^1dx\,J(\Delta).\tag{6}$$

In a general gauge the poles are $a\to\xi\,\alpha/4\pi\varepsilon$ and $b\to(3+\xi)\,\alpha/4\pi\varepsilon$, so that

$$Z_2=1-\frac{\xi\alpha}{4\pi\varepsilon},\qquad Z_m=1-\frac{3\alpha}{4\pi\varepsilon}.\tag{7}$$

*Proof.* Let $l=p+k$. The $\delta_{\mu\nu}$ part of $D$ has, by Lemma 1(a), the numerator $\gamma_\mu(-i\gamma\cdot l+m)\gamma_\mu=(d-2)\,i\gamma\cdot l+d\,m$. The denominators combine as

$$x(l^2+m^2)+(1-x)k^2=k^2+2x\,k\cdot p+xp^2+xm^2=\ell^2+\Delta,\qquad \ell=k+xp.$$

The shift to $\ell$ is allowed for $2<d<3$, where the integral converges absolutely, and carries over by continuation. Then $l=\ell+(1-x)p$, the term odd in $\ell$ vanishes, and (6) follows. By Lemma 1(c) the poles in units of $\alpha/4\pi\varepsilon$ are $2\int(1-x)\,dx=1$ for $a$ and $4$ for $b$.

The remaining part of (1) is $-(1-\xi)e^2\int_k f$ with $f=\gamma\cdot k\,S(p+k)\,\gamma\cdot k/K^4$. It behaves as $1/K^2$ at small $k$, so Lemma 1(d) applies. At large $K$,

$$S(p+k)=(-i\gamma\cdot k-i\gamma\cdot p+m)\Big[\frac1{K^2}-\frac{2p\cdot k}{K^4}+O(K^{-4})\Big],$$

where the last symbol collects terms of second order in $p$ and $m$, which contribute to $f$ at order $K^{-5}$ and beyond. With $(\gamma\cdot k)^2=K^2$, the $K^{-3}$ term of $f$ is $-i\gamma\cdot k/K^4$, odd in $k$, with zero average. Three terms are of order $K^{-4}$. The first is $(-i\gamma\cdot k)(-2p\cdot k)/K^6$, with average $2i\gamma\cdot p/(4K^4)=\tfrac12\,i\gamma\cdot p/K^4$. The second is $-i\,\gamma\cdot k\,\gamma\cdot p\,\gamma\cdot k/K^6=-i(2p\cdot k\,\gamma\cdot k-K^2\gamma\cdot p)/K^6$, with average $-i(\tfrac12-1)\gamma\cdot p/K^4=\tfrac12\,i\gamma\cdot p/K^4$. The third is $m/K^4$. Their sum is $(i\gamma\cdot p+m)/K^4$. The poles become $1-(1-\xi)=\xi$ for $a$ and $4-(1-\xi)=3+\xi$ for $b$.

Finiteness of (4) fixes $Z_2-1=-\xi\alpha/4\pi\varepsilon$ and, at first order, $(Z_2-1)+(Z_m-1)=-(3+\xi)\alpha/4\pi\varepsilon$. The difference is (7). $\square$

**Remark 1.** The gauge-dependent pole is proportional to $S^{-1}(p)$ itself. It rescales the whole inverse propagator, which is a change of field normalization, and cannot alter the ratio of the mass term to the kinetic term. The number 3 is $b-a$ in every gauge.

**Remark 2.** The scalar part of $\Sigma$ is proportional to $m$, because the only term of $S$ with an even number of $\gamma$ matrices is. The mass is therefore renormalized multiplicatively, and a massless fermion stays massless at this order.

## Lemma 3: the vertex

At one loop $Z_1=Z_2$, and hence $Z_\alpha=1/Z_3$.

*Proof.* Differentiating $S\,S^{-1}=1$ gives $\partial S/\partial p_\mu=-S\,i\gamma_\mu S$. Applied under the integral in (1) and compared with (2), this yields the Ward identity

$$\frac{\partial\Sigma}{\partial p_\mu}=i\Lambda_\mu(p,p).\tag{8}$$

The integrand of (2) falls as $K^{-4}$, so its $K^{-4}$ coefficient is obtained by dropping $p$, $p'$ and $m$, and the pole is the same for all external momenta. The pole of the left side of (8) is $i\xi\gamma_\mu\,\alpha/4\pi\varepsilon$ by Lemma 2, so $\Lambda_\mu\to\xi\gamma_\mu\,\alpha/4\pi\varepsilon$ and $Z_1=1-\xi\alpha/4\pi\varepsilon=Z_2$.

The direct evaluation agrees. With $S\to-i\gamma\cdot k/K^2$ the two factors $-i$ cancel the sign in (2). The Feynman part is $\gamma_\alpha\,\gamma\cdot k\,\gamma_\mu\,\gamma\cdot k\,\gamma_\alpha/K^6$, and the average and Lemma 1(a) at $d=4$ give $\tfrac14(-2)(-2)\gamma_\mu/K^4=\gamma_\mu/K^4$. The gauge part is $-(1-\xi)(\gamma\cdot k)^2\gamma_\mu(\gamma\cdot k)^2/K^8=-(1-\xi)\gamma_\mu/K^4$. The sum is $\xi\gamma_\mu/K^4$. $\square$

## Lemma 4: vacuum polarization

$\Pi_{\mu\nu}=(q^2\delta_{\mu\nu}-q_\mu q_\nu)\,\Pi(q^2)$ with

$$\Pi=8e^2\int_0^1dx\,x(1-x)\,J(\Delta_q),\qquad\Delta_q=m^2+x(1-x)q^2,\tag{9}$$

and therefore

$$Z_3=1-\frac{\alpha}{3\pi\varepsilon},\qquad\bar\Pi(q^2)\equiv Z_3-1+\Pi=\frac{2\alpha}{\pi}\int_0^1dx\,x(1-x)\ln\frac{\mu^2}{\Delta_q}.\tag{10}$$

*Proof.* With $l=k+q$, Lemma 1(b) gives $\operatorname{tr}[\gamma_\mu(-i\gamma\cdot l+m)\gamma_\nu(-i\gamma\cdot k+m)]=-4(l_\mu k_\nu+l_\nu k_\mu-\delta_{\mu\nu}\,l\cdot k)+4m^2\delta_{\mu\nu}$, so

$$\Pi_{\mu\nu}=4e^2\int_k\frac{l_\mu k_\nu+l_\nu k_\mu-\delta_{\mu\nu}(l\cdot k+m^2)}{(l^2+m^2)(k^2+m^2)}.$$

The combined denominator is $x(l^2+m^2)+(1-x)(k^2+m^2)=\ell^2+\Delta_q$ with $\ell=k+xq$, so $k=\ell-xq$ and $l=\ell+(1-x)q$. The part of the numerator even in $\ell$ is

$$2\ell_\mu\ell_\nu-\delta_{\mu\nu}\ell^2-2x(1-x)q_\mu q_\nu+\delta_{\mu\nu}\big[x(1-x)q^2-m^2\big].$$

The first two terms average to $(2/d-1)\ell^2\delta_{\mu\nu}$, which Lemma 1(c) replaces by $\Delta_q\delta_{\mu\nu}$ times $J$. The coefficient of $\delta_{\mu\nu}$ is then $\Delta_q+x(1-x)q^2-m^2=2x(1-x)q^2$. The $m^2$ terms have cancelled, so no photon mass arises, and the numerator is $2x(1-x)(q^2\delta_{\mu\nu}-q_\mu q_\nu)$. This is (9). Since $\int x(1-x)\,dx=\tfrac16$, the pole is $\tfrac43\cdot\alpha/4\pi\varepsilon=\alpha/3\pi\varepsilon$, and the finite part carries $8\alpha/4\pi=2\alpha/\pi$. Transversality also shows that the gauge-fixing term needs no counterterm, which is the statement $\xi_0=Z_3\xi$. $\square$

**Remark 3.** The transverse photon propagator is multiplied by $1/(1+\bar\Pi)$, so a static charge interacts with strength $\alpha(\mu)/[1+\bar\Pi(0)]$ at long distance. The vertex and the external lines add nothing at zero momentum transfer: by (8) the full vertex there is the momentum derivative of the full inverse propagator, and that same derivative fixes the residue of the pole, so the two cancel. From (10), $\bar\Pi(0)=(\alpha/3\pi)\ln(\mu^2/m^2)$, which vanishes at $\mu=m$. At one loop $\alpha(\mu=m)$ is the fine-structure constant. With that choice of $\mu$ the charge seen at momentum transfer $q$ is

$$\alpha_{\rm eff}(q^2)=\frac{\alpha}{1-(\alpha/3\pi)F(q^2)},\qquad F=6\int_0^1dx\,x(1-x)\ln\Big[1+x(1-x)\frac{q^2}{m^2}\Big].\tag{11}$$

For $q\gg m$, $F\to\ln(q^2/m^2)-\tfrac53$, because $\int_0^1x^n\ln x\,dx=-1/(n+1)^2$ and the symmetry $x\leftrightarrow1-x$ give $12\int(x-x^2)\ln x\,dx=12(-\tfrac14+\tfrac19)=-\tfrac53$.

The numerical check tests these lemmas by other roads. It tests Lemma 1(a) on explicit matrices in $d=2,4,6$. It averages the integrands of (1) to (3), built from inverted $4\times4$ matrices, over a large sphere and asserts the coefficients $\xi$, $3+\xi$ and $\tfrac43$, the equality of the vertex coefficient with that of $a$ at $p\ne p'$, the transverse tensor and the absence of an $m^2$ term, for $\xi=0,1,3$ where $\xi$ enters. It compares (6) and (9) with direct momentum quadrature in $d=3$ and $d=2.6$; in $d=3$, for $p=1.3$, $m=0.9$, $e=1$, both give $a=0.036573$, $b=0.177259$, $\Pi=0.049641$.

## Proof of part (i)

The bare parameters do not depend on $\mu$. Let $\beta_d=d\alpha/d\ln\mu$ in $d$ dimensions. Differentiating $\ln\alpha_0^{\rm bare}=2\varepsilon\ln\tilde\mu+\ln\alpha+\ln Z_\alpha$ gives

$$0=2\varepsilon+\beta_d\Big(\frac1\alpha+\frac{\partial\ln Z_\alpha}{\partial\alpha}\Big),\qquad\beta_d=\frac{-2\varepsilon\alpha}{1+\alpha\,\partial_\alpha\ln Z_\alpha}.$$

By (A2), $\ln Z_\alpha=y_1(\alpha)/\varepsilon+y_2(\alpha)/\varepsilon^2+\dots$ Expanding the denominator order by order in $\alpha$ gives $\beta_d=-2\varepsilon\alpha+2\alpha^2y_1'(\alpha)$ plus negative powers of $\varepsilon$, and (A2) says that these cancel. Lemmas 3 and 4 give $y_1=\alpha/3\pi+O(\alpha^2)$, so

$$\beta_d=-2\varepsilon\alpha+\beta,\qquad\beta=\frac{2\alpha^2}{3\pi}+O(\alpha^3).$$

Differentiating $\ln m_0=\ln Z_m+\ln m$ gives $\gamma_m=-d\ln m/d\ln\mu=\beta_d\,\partial_\alpha\ln Z_m$. With $\ln Z_m=z_1(\alpha)/\varepsilon+\dots$, the only term of order $\varepsilon^0$ is the product of $-2\varepsilon\alpha$ with the simple pole, and the negative powers cancel by (A2). Lemma 2 gives $z_1=-3\alpha/4\pi+O(\alpha^2)$, and

$$\gamma_m=-2\alpha\,z_1'(\alpha)=(-2\alpha)\Big(-\frac{3}{4\pi}\Big)+O(\alpha^2)=\frac{3\alpha}{2\pi}+O(\alpha^2).\qquad\square$$

The limit $\varepsilon\to0$ is taken only after the product is formed; the term $-2\varepsilon\alpha$, which vanishes in four dimensions, is the whole source of $\gamma_m$.

Part (i) of the theorem is now established: $\gamma_m=3\alpha/2\pi+O(\alpha^2)$, independently of $\xi$, and $\beta=2\alpha^2/3\pi+O(\alpha^3)$. What remains is to relate $m(\mu)$ to the pole mass, prove the summed formula (5) in parts (ii) and (iii), and then interpret it, check it and apply it to the electron.

Numbers in the example were calculated in double precision.
